# Thermal turnover voltage of a cell with activated conductance

A current heats a cell, and the heated cell conducts better. This page derives the voltage at which this feedback turns the current–voltage curve back, and applies the result to a model cell of amorphous Ge₂Sb₂Te₅.

## Model and conventions

The premises are:

- The cell has one temperature $T$. Its surroundings stay at $T_0$.
- The conductance is $G(T)=G_0\,e^{-E_a/kT}$, with constant $G_0>0$ and $E_a>0$. It does not depend on the field. Here $k$ is the Boltzmann constant.
- Heat leaves through a constant thermal resistance $R_{th}$, at the rate $(T-T_0)/R_{th}$.
- $V$ is the voltage across the cell itself and $I=GV$ is the current through it. Both are taken as positive.

In a steady state, Joule heating equals heat loss:

$$G(T)\,V^2=\frac{T-T_0}{R_{th}} .$$

Three abbreviations are used throughout:

| Symbol | Definition | Meaning |
|---|---|---|
| $\theta$ | $E_a/k$ | activation energy as a temperature |
| $G_a$ | $G(T_0)$ | conductance of the unheated cell |
| $s$ | $\theta(T-T_0)/T^2$ | feedback strength in a steady state |

The temperature serves as the parameter of the curve: each $T>T_0$ fixes one voltage and one current.

## Problem 1: The curve in parametric form

**Find the steady voltage and current as functions of $T$. Show that the current rises strictly with $T$, and find the limits of both quantities at the ends of the temperature range.**

### Solution

Solving the heat balance for the voltage gives

$$V^2(T)=\frac{T-T_0}{R_{th}G_0}\,e^{\theta/T}.$$

Multiplying the heat balance by $G$ gives $G^2V^2=I^2$ on the left, so

$$I^2(T)=\frac{G_0\,(T-T_0)}{R_{th}}\,e^{-\theta/T}.$$

The logarithmic derivative of the current is

$$\frac{d\ln I}{dT}=\frac12\left[\frac{1}{T-T_0}+\frac{\theta}{T^2}\right].$$

Both terms are positive for $T>T_0$, so $I$ rises strictly with $T$.

As $T\to T_0$, the factor $T-T_0$ vanishes and the exponentials stay finite. Hence $V\to0$ and $I\to0$. As $T\to\infty$, both exponentials tend to 1 while $T-T_0$ grows without bound. Hence $V\to\infty$ and $I\to\infty$.

The current therefore takes each positive value exactly once. A prescribed current selects one steady state. Whether a prescribed voltage does so depends on the shape of $V(T)$, which is the next step.

## Problem 2: Where the voltage turns

**Find the stationary points of $V(T)$. State when they exist and which of them is a local maximum.**

### Solution

Take the logarithm of $V^2$ and differentiate:

$$\frac{d\ln V}{dT}=\frac12\left[\frac{1}{T-T_0}-\frac{\theta}{T^2}\right]
=\frac{T^2-\theta T+\theta T_0}{2T^2(T-T_0)} .$$

The denominator is positive for $T>T_0$, so the sign of the slope is the sign of the quadratic in the numerator. Its roots are

$$T_\pm=\frac{\theta}{2}\left[1\pm\sqrt{1-\frac{4T_0}{\theta}}\right].$$

There are three cases.

1. **$\theta<4T_0$.** The quadratic has no real root and is positive. The voltage rises strictly with temperature.
2. **$\theta=4T_0$.** The roots coincide at $T=2T_0$. The slope vanishes there and is positive on both sides, so the voltage has no maximum.
3. **$\theta>4T_0$.** There are two distinct real roots. The quadratic equals $T_0^2>0$ at $T=T_0$, and its vertex lies at $\theta/2>2T_0$. Both roots therefore lie above $T_0$.

In the third case the slope is positive below $T_-$, negative between $T_-$ and $T_+$, and positive above $T_+$. The lower root is thus the local maximum and the upper root a local minimum. The turnover temperature is

$$\boxed{T^*=\frac{E_a}{2k}\left[1-\sqrt{1-\frac{4kT_0}{E_a}}\right],\qquad E_a>4kT_0}$$

Neither $R_{th}$ nor $G_0$ appears in $T^*$. They scale the voltage at every temperature by the same factor and leave the position of the maximum unchanged.

The maximum is local because $V\to\infty$ as $T\to\infty$. It is the highest voltage on the part of the curve that runs from $T_0$ to $T_+$.

## Problem 3: Negative differential resistance

**Calculate $dV/dI$ along the steady curve. Show that a region with $dV/dI<0$ exists if and only if $E_a>4kT_0$.**

### Solution

Multiply each logarithmic derivative by $2(T-T_0)$. The voltage then contributes $1-s$ and the current $1+s$, so

$$\frac{d\ln V}{d\ln I}=\frac{1-s}{1+s},\qquad s=\frac{E_a(T-T_0)}{kT^2}.$$

Since $V/I=1/G$, the differential resistance is

$$\frac{dV}{dI}=\frac{1}{G(T)}\,\frac{1-s}{1+s}.$$

The factor $1+s$ is positive. The differential resistance is therefore negative exactly when $s>1$.

It remains to find how large $s$ can become. Its derivative is

$$\frac{ds}{dT}=\theta\,\frac{2T_0-T}{T^3},$$

so $s$ rises up to $T=2T_0$ and falls beyond it. Its largest value is

$$s_{max}=\frac{\theta T_0}{(2T_0)^2}=\frac{E_a}{4kT_0}.$$

This exceeds 1 if and only if $E_a>4kT_0$, which agrees with Problem 2. The condition $s>1$ is the same as $T^2-\theta T+\theta T_0<0$, so the negative region is $T_-<T<T_+$.

The number $s$ has a direct meaning. At fixed voltage, a small temperature rise $\delta T$ increases the heating by $G V^2\,\theta\,\delta T/T^2$ and the loss by $\delta T/R_{th}$. The heat balance turns the ratio of these two increases into $s$. At the turnover they are equal.

## Problem 4: The turnover for a large activation energy

**Show that $T_0<T^*<2T_0$. Then expand $T^*$ for small $kT_0/E_a$ and decide on which side of $T^*$ the first-order estimate lies.**

### Solution

Let $\varepsilon=kT_0/E_a$ and $u=T^*/T_0$, with $0<\varepsilon<1/4$. Multiplying numerator and denominator of the closed form by $1+\sqrt{1-4\varepsilon}$ gives

$$u=\frac{1-\sqrt{1-4\varepsilon}}{2\varepsilon}=\frac{2}{1+\sqrt{1-4\varepsilon}} .$$

The square root lies between 0 and 1, so $1<u<2$. The temperature rise at turnover is smaller than $T_0$ itself.

For the expansion, divide the condition $T^{*2}=\theta(T^*-T_0)$ by $\theta T_0$:

$$u=1+\varepsilon u^2 .$$

The second closed form shows that $u$ has a power series in $\varepsilon$ that starts at 1. Write $u=1+c_1\varepsilon+c_2\varepsilon^2+\dots$ and insert it on the right:

$$u=1+\varepsilon+2c_1\varepsilon^2+\dots$$

Comparing powers gives $c_1=1$ and $c_2=2$. Restoring the units,

$$T^*=T_0+\frac{kT_0^2}{E_a}+\frac{2k^2T_0^3}{E_a^2}+\dots$$

The error of the first-order estimate follows from $u=1+\varepsilon u^2$ without truncation:

$$u-(1+\varepsilon)=\varepsilon(u^2-1)>0 .$$

The estimate $T_0+kT_0^2/E_a$ therefore lies below $T^*$.

## Problem 5: The turnover voltage

**Express the voltage at $T^*$ through the conductance $G_a$ of the unheated cell. Find its limiting form for small $kT_0/E_a$.**

### Solution

Relative to the unheated cell, the conductance at turnover is

$$\frac{G(T^*)}{G_a}=\exp\left[\theta\left(\frac1{T_0}-\frac1{T^*}\right)\right]
=\exp\left[\frac{\theta(T^*-T_0)}{T_0T^*}\right].$$

The turnover condition replaces $\theta(T^*-T_0)$ by $T^{*2}$, so the exponent reduces to $T^*/T_0$:

$$G(T^*)=G_a\,e^{T^*/T_0}.$$

Since $1<T^*/T_0<2$, self-heating has raised the conductance by a factor between $e$ and $e^2$ when the voltage turns.

The heat balance gives $V^{*2}=(T^*-T_0)/[R_{th}G(T^*)]$. With $T^*-T_0=kT^{*2}/E_a$ this becomes

$$\boxed{V^*=T^*\sqrt{\frac{k}{E_aR_{th}G_a}}\;e^{-T^*/(2T_0)}}$$

At fixed $E_a$ and $T_0$, the turnover voltage scales as $(R_{th}G_a)^{-1/2}$. Quadrupling the thermal resistance halves it.

For small $\varepsilon$ the ratio $u$ tends to 1, and $V^*$ approaches

$$V_1=T_0\sqrt{\frac{k}{e\,E_aR_{th}G_a}} ,$$

where $e$ is the base of the natural logarithm. The ratio of the two voltages is $V^*/V_1=u\,e^{(1-u)/2}$. Its logarithm has the derivative $1/u-1/2$ with respect to $u$, which is positive for $u<2$. The ratio equals 1 at $u=1$, so $V^*>V_1$ for every $\varepsilon$ between 0 and $1/4$.

## Problem 6: Which states are stable?

**The cell has a constant heat capacity $C$. A constant source voltage $V_s$ drives it through a series resistor $R_L$, and the circuit has no capacitance or inductance. Find the condition for a steady state to be stable. Then describe what happens when a voltage above $V^*$ is applied directly to a cell with $E_a>4kT_0$.**

### Solution

The cell receives the voltage $V_s/(1+GR_L)$. Its temperature obeys

$$C\frac{dT}{dt}=P(T)-\frac{T-T_0}{R_{th}},\qquad P=\frac{G\,V_s^2}{(1+GR_L)^2}.$$

Let $r=GR_L$. The heating responds to the conductance as

$$\frac{d\ln P}{d\ln G}=1-\frac{2r}{1+r}=\frac{1-r}{1+r},$$

and the conductance responds to temperature as $d\ln G/dT=\theta/T^2$. In the steady state $P=(T-T_0)/R_{th}$, so

$$\frac{dP}{dT}=\frac{s}{R_{th}}\,\frac{1-r}{1+r}.$$

A small deviation then changes as $e^{\lambda t}$ with

$$\lambda=\frac{1}{R_{th}C}\left[s\,\frac{1-r}{1+r}-1\right].$$

The state is stable when $\lambda<0$, that is, when $s(1-r)<1+r$. Solving for $r$ and dividing by $G$ gives

$$R_L>\frac1G\,\frac{s-1}{s+1}=-\frac{dV}{dI}.$$

A series resistance larger than the magnitude of the negative differential resistance stabilises the state. Without a resistor the condition reduces to $s<1$, and stability is lost at the turnover.

Now apply a constant voltage $V>V^*$ directly to the cell, starting at $T_0$. Let $V_{ss}(T)$ be the steady voltage of Problem 1. The heat loss at temperature $T$ equals $G\,V_{ss}^2(T)$, so

$$C\frac{dT}{dt}=G(T)\left[V^2-V_{ss}^2(T)\right].$$

Between $T_0$ and $T_+$ the steady voltage does not exceed $V^*$. The bracket is positive throughout this range, and the temperature passes through it without stopping. Above $T_+$ the steady voltage rises without bound and meets $V$ once. The temperature approaches that crossing. This is thermal switching in the model: a voltage just above $V^*$ takes the cell from the lower branch to the upper one.

## Problem 7: A model cell of amorphous Ge₂Sb₂Te₅

**A model cell of amorphous Ge₂Sb₂Te₅ has an assumed activation energy of 0.3 eV and surroundings at 300 K. Its assumed thermal resistance is 2 × 10⁶ K/W, and its assumed resistance before heating is $1/G_a=$ 10⁶ Ω. Find the turnover temperature, voltage and current. Compare the turnover with the steady states at 310 K and 400 K, and find the series resistance that stabilises the hotter of these two.**

### Solution

**Existence.** The threshold $4kT_0$ is 0.103 eV. The assumed activation energy is larger, so the curve has a turnover.

**Temperature.** The activation energy corresponds to $\theta=$ 3481 K. The closed form gives

$T^*=$ 331.6 K,

which is a rise of 31.6 K. The first-order estimate $T_0+kT_0^2/E_a$ gives 325.9 K, and the second-order term brings it to 330.3 K. Both lie below the closed form.

The local minimum of the voltage lies at $T_+=$ 3150 K. This value belongs to the model, in which the conductance law is extended to all temperatures.

**Voltage and current.** The conductance has grown by the factor $e^{T^*/T_0}=$ 3.02. The boxed formula of Problem 5 gives

$V^*=$ 2.29 V.

The limiting form $V_1$ gives 2.18 V, which is lower, as derived. The current at turnover is $I^*=G(T^*)V^*=$ 6.91 × 10⁻⁶ A, and the dissipated power is 1.58 × 10⁻⁵ W.

**Comparison.** The parametric formulas of Problem 1 and the definition of $s$ give three points of the curve:

| $T$ (K) | $V$ (V) | $I$ (A) | $s$ |
|---|---|---|---|
| 310 | 1.85 | 2.70 × 10⁻⁶ | 0.362 |
| 331.6 | 2.29 | 6.91 × 10⁻⁶ | 1 |
| 400 | 1.66 | 3.02 × 10⁻⁵ | 2.18 |

The current rises from row to row, while the voltage is highest in the middle row. The first state has $s<1$ and is stable at fixed voltage. The last has $s>1$ and is unstable there.

**Series resistance.** At 400 K the differential resistance is −2.03 × 10⁴ Ω. By Problem 6, this state is stable when $R_L$ exceeds 2.03 × 10⁴ Ω.

The temperatures $T^*$ and $T_+$ follow from $E_a$ and $T_0$ alone. The voltages and currents also rest on the assumed thermal resistance and the assumed unheated resistance. Besides $E_a$ and the temperatures, the power $(T^*-T_0)/R_{th}$ depends on the thermal resistance, and the series resistance $(s-1)/[G(s+1)]$ depends on the unheated resistance. All these values describe the model cell under the premises stated at the top of the page.